# Fröhlich coupling from the quantised longitudinal polarisation field

## 1. One wave in a crystal of rigid ions

Take a cubic crystal with two ions of opposite charge in each cell. Let the two sublattices move against each other along $x$, in a wave that also varies along $x$. The ions are rigid for now: their electron shells do not polarise.

Let $w$ be the relative displacement of the sublattices multiplied by the square root of the reduced mass per unit volume. Then $\tfrac12\dot w^2$ is a kinetic energy density. The ionic polarisation is $P=\gamma w$, where $\gamma$ is a constant of the crystal, and the equation of motion is

$$\ddot w=-\omega_{TO}^2w+\gamma E .$$

Here $E$ is the macroscopic electric field. The frequency $\omega_{TO}$ contains the short-range springs and the local-field forces that remain when $E=0$. A transverse wave has $\nabla\cdot\mathbf P=0$, hence no electrostatic field, and oscillates at $\omega_{TO}$ when $q$ is much larger than $\omega_{TO}/c$, with $c$ the speed of light. At smaller $q$ it mixes with light, which is left out here.

The longitudinal wave $w=w_0(t)\sin qx$ does carry bound charge, $-\partial_xP$. With no added charge, Gauss's law is $\partial_x(\varepsilon_0E+P)=0$. A wave with $q\neq0$ has no uniform part, so $\varepsilon_0E+P=0$ and

$$E=-\frac{\gamma w}{\varepsilon_0},\qquad
\ddot w=-\left(\omega_{TO}^2+\frac{\gamma^2}{\varepsilon_0}\right)w .$$

The field opposes the displacement and stiffens the oscillation. Integrating $E=-\partial_x\phi$ gives

$$\phi=-\frac{\gamma w_0}{\varepsilon_0q}\cos qx .$$

The field amplitude does not depend on $q$ at fixed $w_0$, but the potential is its integral over a length of order $1/q$. An electron responds to the potential, so its coupling carries $1/q$. If $\gamma\to0$, the potential and the stiffening both vanish.

Three things are missing: the polarisable electron shells, the quantum size of $w_0$, and a way to express $\gamma$ through measurable constants.

## 2. Polarisable shells

Let the bound electrons follow the field at once. This requires $\hbar\omega_{LO}$ to be far below the band gap. They add $\varepsilon_0(\varepsilon_\infty-1)\mathbf E$ to the polarisation, where $\varepsilon_\infty$ is the relative dielectric constant well above the lattice frequencies but well below the gap:

$$\mathbf P=\gamma\mathbf w+\varepsilon_0(\varepsilon_\infty-1)\mathbf E .$$

With an added charge density $\rho$ and $\mathbf E=-\nabla\phi$, a Lagrangian for the system is

$$L=\int\!\left[\tfrac12\dot{\mathbf w}^2-\tfrac12\omega_{TO}^2\mathbf w^2+\gamma\mathbf w\cdot\mathbf E+\tfrac12\varepsilon_0\varepsilon_\infty\mathbf E^2-\rho\phi\right]d^3r .$$

Varying $\mathbf w$ gives $\ddot{\mathbf w}=-\omega_{TO}^2\mathbf w+\gamma\mathbf E$. Varying $\phi$, with $\delta\mathbf E=-\nabla\delta\phi$ and an integration by parts, gives

$$\delta L=\int\left[\nabla\cdot(\varepsilon_0\varepsilon_\infty\mathbf E+\gamma\mathbf w)-\rho\right]\delta\phi\,d^3r=0 ,$$

which is Gauss's law, because $\mathbf D=\varepsilon_0\mathbf E+\mathbf P=\varepsilon_0\varepsilon_\infty\mathbf E+\gamma\mathbf w$. The same $\gamma$ therefore gives the force on the ions and the polarisation they produce. The model is harmonic, undamped, isotropic and has one infrared-active branch.

To identify $\gamma$, drive the crystal with a field varying as $e^{-i\omega t}$. The equation of motion gives $\mathbf w=\gamma\mathbf E/(\omega_{TO}^2-\omega^2)$, so that

$$\varepsilon(\omega)=\varepsilon_\infty+\frac{\gamma^2}{\varepsilon_0(\omega_{TO}^2-\omega^2)} .$$

At $\omega=0$ this is the static constant $\varepsilon_s$. Hence

$$\gamma^2=\varepsilon_0\omega_{TO}^2(\varepsilon_s-\varepsilon_\infty).$$

A free longitudinal wave again has $\mathbf D=0$, now with $\mathbf E=-\gamma\mathbf w/(\varepsilon_0\varepsilon_\infty)$. Its frequency follows:

$$\omega_{LO}^2=\omega_{TO}^2+\frac{\gamma^2}{\varepsilon_0\varepsilon_\infty}
=\omega_{TO}^2\left(1+\frac{\varepsilon_s-\varepsilon_\infty}{\varepsilon_\infty}\right)
=\omega_{TO}^2\frac{\varepsilon_s}{\varepsilon_\infty}.$$

Setting $\varepsilon_\infty=1$ recovers the rigid ions. Retardation does not alter this bulk wave: $\nabla\times\mathbf E=0$ and $\partial_t\mathbf D=0$ are consistent with zero magnetic field in Maxwell's full equations.

The frequency relation can be tested without the continuum equations. Consider a simple-cubic lattice of point dipoles with cell side $a=1$ and $\hbar=e=1/(4\pi\varepsilon_0)=1$. Each cell has ion charge 1, mass 1, spring constant 20 and electronic polarisability 0.1. Its response to transverse fields gives $\varepsilon_\infty=3.162$ and $\varepsilon_s=6.071$, with ratio 1.9199. Its vibration frequencies, from summed dipole forces at $qa=0.02$, give $(\omega_{LO}/\omega_{TO})^2=1.9199$.

## 3. Separating the electron from the field

The potential is fixed by $\mathbf w$ and $\rho$ at each instant, so it can be eliminated. Let $\mathbf w_L$ be the longitudinal part of $\mathbf w$, and write $\phi=\phi_w+\phi_\rho$ with

$$\varepsilon_0\varepsilon_\infty\nabla\phi_w=\gamma\mathbf w_L,\qquad
-\varepsilon_0\varepsilon_\infty\nabla^2\phi_\rho=\rho .$$

Their sum satisfies Gauss's law. Multiplying that law by $\phi$ and integrating by parts gives

$$\int\rho\phi\,d^3r=\int\mathbf E\cdot(\varepsilon_0\varepsilon_\infty\mathbf E+\gamma\mathbf w)\,d^3r .$$

The electrical terms of $L$ thus collapse to $-\tfrac12\varepsilon_0\varepsilon_\infty\int\mathbf E^2d^3r$. Now insert $\mathbf E=\mathbf E_w+\mathbf E_\rho$. The three resulting pieces are

$$-\tfrac12\varepsilon_0\varepsilon_\infty\!\int\!\mathbf E_w^2\,d^3r=-\frac{\gamma^2}{2\varepsilon_0\varepsilon_\infty}\int\!\mathbf w_L^2\,d^3r,$$

$$-\varepsilon_0\varepsilon_\infty\!\int\!\mathbf E_w\cdot\mathbf E_\rho\,d^3r=-\int\!\rho\phi_w\,d^3r,\qquad
-\tfrac12\varepsilon_0\varepsilon_\infty\!\int\!\mathbf E_\rho^2\,d^3r=-\tfrac12\int\!\rho\phi_\rho\,d^3r .$$

The first raises $\omega_{TO}^2$ to $\omega_{LO}^2$. The momentum conjugate to $\mathbf w_L$ is $\boldsymbol\pi=\dot{\mathbf w}_L$, and the Hamiltonian of the longitudinal field and charges is

$$H=\int\!\left[\tfrac12\boldsymbol\pi^2+\tfrac12\omega_{LO}^2\mathbf w_L^2+\rho\phi_w+\tfrac12\rho\phi_\rho\right]d^3r .$$

The last term is the Coulomb energy screened by $\varepsilon_\infty$ alone. The ionic part of the screening is still dynamical and sits in $\rho\phi_w$. Transverse displacements do not appear in $\phi_w$, so they have no coupling of this kind. For one electron the last term is a position-independent self-energy, which is assigned to the band edge.

## 4. Quantum amplitude

Use a periodic box of volume $V$ and leave out $\mathbf q=0$. With $\hat{\mathbf q}=\mathbf q/q$ and an amplitude $A$ to be found, write

$$\mathbf w_L=\sum_{\mathbf q}i\hat{\mathbf q}A\left(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}-a_{\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r}\right).$$

The second term is the Hermitian conjugate of the first. Free evolution $a_{\mathbf q}\propto e^{-i\omega_{LO}t}$ gives

$$\boldsymbol\pi=\sum_{\mathbf q}\hat{\mathbf q}\,\omega_{LO}A\left(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+a_{\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r}\right).$$

With $[a_{\mathbf q},a_{\mathbf q'}^\dagger]=\delta_{\mathbf q\mathbf q'}$, both cross terms in the commutator have the same sign:

$$[w_i(\mathbf r),\pi_j(\mathbf r')]=iA^2\omega_{LO}\sum_{\mathbf q}\hat q_i\hat q_j\left(e^{i\mathbf q\cdot(\mathbf r-\mathbf r')}+e^{-i\mathbf q\cdot(\mathbf r-\mathbf r')}\right).$$

The two sums are equal under $\mathbf q\to-\mathbf q$. The canonical value for a longitudinal field is $(i\hbar/V)\sum_{\mathbf q}\hat q_i\hat q_je^{i\mathbf q\cdot(\mathbf r-\mathbf r')}$, so $2A^2\omega_{LO}=\hbar/V$ and

$$A=\sqrt{\frac{\hbar}{2V\omega_{LO}}}.$$

The energy confirms this choice. The coefficients of $\hat{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$ in $\mathbf w_L$ and $\boldsymbol\pi$ are $iA(a_{\mathbf q}+a_{-\mathbf q}^\dagger)$ and $\omega_{LO}A(a_{\mathbf q}-a_{-\mathbf q}^\dagger)$, since $\hat{\mathbf q}$ changes sign on relabelling. In the sum of their squared moduli the terms $a_{\mathbf q}^\dagger a_{-\mathbf q}^\dagger$ and $a_{-\mathbf q}a_{\mathbf q}$ cancel, leaving

$$H_0=V\omega_{LO}^2A^2\sum_{\mathbf q}\left(a_{\mathbf q}^\dagger a_{\mathbf q}+a_{-\mathbf q}a_{-\mathbf q}^\dagger\right)
=\sum_{\mathbf q}\hbar\omega_{LO}\left(a_{\mathbf q}^\dagger a_{\mathbf q}+\tfrac12\right).$$

## 5. The coupling

Try $\phi_w=\sum_{\mathbf q}\phi_q(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+a_{\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r})$. Its gradient contains $i\mathbf q\phi_q(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}-a_{\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r})$. Comparison with $\gamma\mathbf w_L/(\varepsilon_0\varepsilon_\infty)$ gives $\phi_q=\gamma A/(\varepsilon_0\varepsilon_\infty q)$. An electron at $\mathbf r$ has charge $-e$, with $e>0$, so

$$H_{\rm int}=\sum_{\mathbf q}M_q\left(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+a_{\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r}\right),\qquad
M_q=-\frac{e\gamma}{\varepsilon_0\varepsilon_\infty q}\sqrt{\frac{\hbar}{2V\omega_{LO}}}.$$

The minus sign can be absorbed in the phase of $a_{\mathbf q}$. To remove $\gamma$, use the two results of section 2:

$$\frac{\gamma^2}{\varepsilon_0\varepsilon_\infty^2}
=\omega_{TO}^2\frac{\varepsilon_s-\varepsilon_\infty}{\varepsilon_\infty^2}
=\omega_{LO}^2\frac{\varepsilon_s-\varepsilon_\infty}{\varepsilon_\infty\varepsilon_s}
=\omega_{LO}^2\kappa,\qquad
\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.$$

Therefore

$$|M_q|^2=\frac{e^2\hbar\omega_{LO}}{2\varepsilon_0Vq^2}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

The amplitude goes as $1/q$ and as the square root of the dielectric difference; the squared amplitude is linear in that difference. If $\varepsilon_s=\varepsilon_\infty$, the ions carry no polarisation and the coupling is zero.

The growth at small $q$ is harmless in a large crystal. The smallest wavevector of a cube of side $\ell$ is $2\pi/\ell$, so $|M_q|^2\propto \ell^2/\ell^3$ for that mode, which vanishes as $\ell$ grows.

At large $q$ the continuum fails. For the dipole lattice of section 2, the coupling was computed from the moving dipoles and their zero-point motion, then divided by the formula with the long-wavelength constants. Along one fixed oblique direction, the ratio for $|M_q|^2$ of the most strongly coupled branch is 1.000025 at $qa=0.02$, 1.0006 at $qa=0.1$, 1.016 at $qa=0.5$ and 1.064 at $qa=1$. Doubling $qa$ from 0.1 to 0.2 multiplies the error by 4, as expected of a leading correction in $q^2$. The size and sign belong to this model lattice and to the chosen direction; along a cube axis the ratio falls below 1.

## 6. Limit of fixed charges

An infinitely slow electron must see the full static screening. Hold a charge $-e$ at $\mathbf r$, take $M_q$ real, and define $b_{\mathbf q}=a_{\mathbf q}+(M_q/\hbar\omega_{LO})e^{-i\mathbf q\cdot\mathbf r}$. Multiplying out $b_{\mathbf q}^\dagger b_{\mathbf q}$ shows that

$$\hbar\omega_{LO}a_{\mathbf q}^\dagger a_{\mathbf q}+M_q\left(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+a_{\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r}\right)
=\hbar\omega_{LO}b_{\mathbf q}^\dagger b_{\mathbf q}-\frac{M_q^2}{\hbar\omega_{LO}} .$$

The lattice settles into a displaced state and the energy drops. For two equal charges a distance $R$ apart, $M_q^2$ is multiplied by $|e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2}|^2=2+2\cos\mathbf q\cdot\mathbf R$. The part that depends on $R$ is

$$U_{\rm ph}=-\frac{2}{\hbar\omega_{LO}}\sum_{\mathbf q}M_q^2\cos\mathbf q\cdot\mathbf R
=-\frac{e^2\kappa}{\varepsilon_0}\int\!\frac{d^3q}{(2\pi)^3}\frac{\cos\mathbf q\cdot\mathbf R}{q^2}.$$

The angular average of the cosine is $\sin(qR)/(qR)$, and $\int_0^\infty\sin(qR)\,dq/q=\pi/2$. The integral is thus $(1/2\pi^2R)(\pi/2)=1/(4\pi R)$. Adding the repulsion screened by $\varepsilon_\infty$,

$$U=\frac{e^2}{4\pi\varepsilon_0R}\left[\frac1{\varepsilon_\infty}-\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\right]=\frac{e^2}{4\pi\varepsilon_0\varepsilon_sR}.$$

This explains the difference of inverses. The phonons must supply what separates an interaction screened by bound electrons from one screened by the whole crystal.

## 7. A mobile electron

Give the electron a parabolic band of mass $m$, defined with the ions at rest. Set $C=Vq^2|M_q|^2=e^2\hbar\omega_{LO}\kappa/(2\varepsilon_0)$ and $q_p=\sqrt{2m\omega_{LO}/\hbar}$. At zero temperature, an electron at rest can emit and reabsorb a virtual phonon. To second order in the coupling,

$$\Delta E=-\sum_{\mathbf q}\frac{|M_q|^2}{\hbar\omega_{LO}+\hbar^2q^2/2m}
=-\frac{C}{2\pi^2\hbar\omega_{LO}}\int_0^\infty\!\frac{dq}{1+q^2/q_p^2}
=-\frac{Cq_p}{4\pi\hbar\omega_{LO}} .$$

The factor $q^2$ of the volume element cancels the $1/q^2$ of the coupling, and the last integral is $\pi q_p/2$. Writing $\Delta E=-\alpha\hbar\omega_{LO}$ defines

$$\alpha=\frac{e^2\kappa q_p}{8\pi\varepsilon_0\hbar\omega_{LO}}
=\frac{e^2}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega_{LO}}}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

Half of the integral comes from $q<q_p$, so the continuum is suitable when $q_p$ is far below the zone boundary. As $m\to\infty$ this condition fails and the shift grows without limit: it becomes the self-energy of a fixed point charge.

An electron with energy $E>\hbar\omega_{LO}$ can emit a real phonon. Let $k$ and $k'$ be its wavenumbers before and after, and $N$ the thermal phonon number. The golden rule gives

$$\Gamma=\frac{2\pi}{\hbar}(N+1)C\int\!\frac{d^3k'}{(2\pi)^3}\frac{\delta(E_{k'}-E+\hbar\omega_{LO})}{|\mathbf k-\mathbf k'|^2}.$$

The integral over the cosine of the angle is $(1/kk')\ln[(k+k')/(k-k')]$. The energy delta function turns $k'^2dk'$ into $mk'/\hbar^2$, and the azimuth gives $2\pi$. Thus

$$\Gamma=(N+1)\frac{Cm}{2\pi\hbar^3k}\ln\frac{k+k'}{k-k'}
=\alpha\omega_{LO}(N+1)\sqrt{\frac{\hbar\omega_{LO}}E}\,\ln\frac{k+k'}{k-k'} .$$

The second form uses $C=4\pi\alpha(\hbar\omega_{LO})^2/q_p$ and $q_p/k=\sqrt{\hbar\omega_{LO}/E}$. The logarithm equals $2\,\mathrm{arccosh}\sqrt{E/\hbar\omega_{LO}}$, so the rate starts from zero at threshold. Far above threshold it falls as $\ln(4E/\hbar\omega_{LO})/\sqrt E$ within this parabolic model.

## 8. GaAs

GaAs has weak ionic polarity and light electrons. Rough typical inputs are $\varepsilon_\infty=11$, $\varepsilon_s=13$, $\hbar\omega_{LO}=36$ meV and $m=0.07$ free-electron masses. The dielectric difference is

$$\kappa=\frac1{11}-\frac1{13}=0.0140,$$

and the transverse phonon energy is $36\sqrt{11/13}=33.1$ meV. With $e^2/\varepsilon_0=18.095$ eV nm,

$$Vq^2|M_q|^2=\tfrac12(18.095)(0.036)(0.01399)=0.00456\ \mathrm{eV^2\,nm}.$$

The polaron wavevector is $q_p=0.257$ nm$^{-1}$, a length $1/q_p=3.9$ nm. In a volume of $10^6$ nm$^3$, $|M_q|$ is 0.262 meV at $q_p$ and 0.131 meV at $2q_p$. These values depend on the chosen volume; physical results come from sums over modes.

The dimensionless coupling is

$$\alpha=\frac{18.095\times0.01399\times0.2572}{8\pi\times0.036}=0.072,$$

and the polaron shift is $-0.072\times36=-2.6$ meV. For two fixed electrons 5 nm apart, the repulsion screened by $\varepsilon_\infty$ is 26.2 meV, the phonons contribute $-4.0$ meV, and the total is 22.2 meV, which is the value screened by $\varepsilon_s$.

For a 100 meV electron at 300 K, $N=0.331$. The emitted wavevectors run from $k-k'=0.0857$ to $k+k'=0.772$ nm$^{-1}$, so the logarithm is $\ln 9.0=2.20$. Then

$$\hbar\Gamma=0.0719\times36\times1.331\times\sqrt{0.36}\times2.20=4.5\ \mathrm{meV},$$

or $\Gamma=6.9$ ps$^{-1}$: **an emission time of 0.14 ps**. Phonon absorption is a separate process and is not included.

The factor most sensitive to its inputs is $\kappa$, a small difference of similar numbers. With the other inputs held fixed, raising $\varepsilon_\infty$ by 0.1 lowers $\kappa$ and the rate by 5.9%; raising $\varepsilon_s$ by 0.1 increases them by 4.2%. The second digit of the emission time is therefore not fixed by rough inputs: with $m=0.067$, the pair $\varepsilon_\infty=10.9$, $\varepsilon_s=13.1$ gives 0.13 ps and the pair 10.6, 12.4 gives 0.15 ps. Doped device channels also break the assumption of no free carriers. At $10^{16}$ cm$^{-3}$ the plasmon energy is 4.2 meV, far below the phonon energy, so the carriers cannot fully follow the phonon field. A static-screening estimate, which assumes that they do, lowers the rate by 3.1%; it is not reliable here, even in sign. The plasmon and phonon energies meet near $7\times10^{17}$ cm$^{-3}$, where plasmons and LO phonons must be treated as coupled modes and the present $M_q$ no longer applies. Confinement and interfaces in a thin channel also change the modes; that change is not estimated here.

The remaining estimates refer to the same electron. Filling of the final state is 0.18%. Nonparabolicity, with a rough gap of 1.4 eV, raises the rate by 2.5% through the wavenumbers and the density of states alone. The accompanying change of Bloch overlap lowers the rate by a similar or larger amount, so 2.5% should not be applied as a correction by itself. Along the oblique direction of section 5, the dipole lattice gives a finite-$q$ correction to $|M_q|^2$ of about 0.5% at the largest emitted wavevector, if its cell side is taken as 0.36 nm, the cube with the volume of the primitive cell for a rough lattice constant of 0.57 nm ($qa=0.28$). A cell side of 0.57 nm would give 1.2%. The sign changes with direction, and the lattice is not a model of GaAs, so this indicates only an order of magnitude. Finally, $\hbar\Gamma$ for emission alone is 13% of the phonon energy, and absorption raises the total to 16%. Energy conservation is therefore not perfectly sharp, and the golden-rule rate is a leading-order result. The full set of values is in the numerical output.

## Numbers as computed

```
LATTICE TEST (model units, cell side a = 1)
ion charge: 1
ion mass: 1
spring constant: 20
electronic polarisability: 0.1
eps_inf from transverse response: 3.162
eps_s from transverse response: 6.071
(w_LO/w_TO)^2 from lattice modes: 1.9199
eps_s/eps_inf: 1.9199
lattice/formula |M|^2 at qa=0.02: 1.000025
lattice/formula |M|^2 at qa=0.1: 1.000638
lattice/formula |M|^2 at qa=0.5: 1.015938
lattice/formula |M|^2 at qa=1.0: 1.063549
error ratio, qa=0.2 over qa=0.1: 4
GaAs INPUTS (rough typical values and chosen conditions)
eps_inf: 11
eps_s: 13
LO phonon energy: 36 meV
electron mass / free mass: 0.07
temperature: 300 K
electron kinetic energy: 100 meV
carrier density: 1e+16 cm^-3
band gap: 1.4 eV
lattice constant: 0.57 nm
normalisation volume: 1e+06 nm^3
GaAs RESULTS
1/eps_inf - 1/eps_s: 0.01399
TO phonon energy: 33.12 meV
e^2/eps0: 18.095 eV nm
V q^2 |M_q|^2: 0.004555 eV^2 nm
polaron wavevector q_p: 0.2572 nm^-1
polaron length 1/q_p: 3.888 nm
|M_q| at q_p: 0.2624 meV
|M_q| at 2 q_p: 0.1312 meV
Frohlich alpha: 0.07194
polaron energy shift: -2.59 meV
static pair: separation: 5 nm
static pair: eps_inf energy: 26.18 meV
static pair: phonon energy: -4.028 meV
static pair: total energy: 22.15 meV
phonon occupation N: 0.3306
LO emission rate: 6.902 ps^-1
LO emission time: 0.1449 ps
smallest, emission q: 0.08573 nm^-1
largest, emission q: 0.7715 nm^-1
NEGLECTED EFFECTS AND INPUT SENSITIVITY
static screening, rate change: -3.1 %
plasmon energy: 4.23 meV
density for plasmon = LO energy: 7.2e+17 cm^-3
final-state filling: 0.18 %
nonparabolicity, rate change: 2.5 %
toy lattice change of |M|^2 at q_max: 0.49 %
hbar*rate / LO energy: 13 %
eps_inf + 0.1, strength change: -5.9 %
eps_s + 0.1, strength change: 4.2 %
```
